# Silicon-Hydrogen-Chlorine Gas Equilibrium over Solid Silicon from Two Element Potentials: a numerical check

```python
"""
Result under test: an ideal Si-H-Cl gas over solid Si is fixed by two numbers,
x and y (H and Cl element potentials over RT), through
    ln(p_i / 1 bar) = -g_i + h_i x + c_i y,
where g_i = formation free energy / RT from Si(s), H2, Cl2, and species i has
a_i Si, h_i H, c_i Cl atoms. Total pressure P and atom ratio r = Cl/H give two
equations with one root, reached by damped Newton iteration from any start.
Thermochemical inputs are rough, rounded high-temperature values.
Energies: kJ/mol; entropies: J/(mol K); pressures inside the code: bar.
"""
import numpy as np
from scipy.constants import R, atm, bar, torr
from scipy.optimize import brentq

TORR_PER_BAR = bar / torr
# name, (Si, H, Cl), formation enthalpy, formation entropy
DATA = [
    ("H2", (0, 2, 0), 0, 0), ("HCl", (0, 1, 1), -95, 6),
    ("SiCl4", (1, 0, 4), -660, -130), ("SiHCl3", (1, 1, 3), -495, -105),
    ("SiH2Cl2", (1, 2, 2), -325, -95), ("SiH3Cl", (1, 3, 1), -150, -90),
    ("SiH4", (1, 4, 0), 20, -100), ("SiCl3", (1, 0, 3), -330, -35),
    ("SiCl2", (1, 0, 2), -170, 35), ("SiCl", (1, 0, 1), 190, 100),
    ("H", (0, 1, 0), 225, 60), ("Cl", (0, 0, 1), 125, 60),
    ("Cl2", (0, 0, 2), 0, 0), ("Si", (1, 0, 0), 445, 140)]
# species left out of the main list, used only to size the omission
EXTRA = [("Si2Cl6", (2, 0, 6), -990, -225), ("SiHCl", (1, 1, 1), 65, 55)]


def unpack(data):
    atoms = np.array([row[1] for row in data], float)
    enthalpy = np.array([row[2] for row in data], float)
    entropy = np.array([row[3] for row in data], float)
    return atoms, enthalpy, entropy


names = [row[0] for row in DATA]
ATOMS, DH, DS = unpack(DATA)


def reduced_g(T, enthalpy=DH, entropy=DS):
    return (1e3 * enthalpy - T * entropy) / (R * T)


def log_sum(a):
    """Logarithm of sum(exp(a)) and the normalised weights."""
    top = a.max()
    w = np.exp(a - top)
    total = w.sum()
    return top + np.log(total), w / total


def log_system(atoms, g, P, r):
    """Logarithmic residuals and their Jacobian as a function of (x, y)."""
    carrier = atoms[:, 1] + atoms[:, 2] > 0
    hc, gc = atoms[carrier, 1:], g[carrier]
    P_carrier = P - np.exp(-g[~carrier]).sum()
    assert P_carrier > 0
    with np.errstate(divide="ignore"):
        log_h, log_c = np.log(hc[:, 0]), np.log(hc[:, 1])

    def evaluate(z):
        lp = hc @ z - gc
        ln_s, ws = log_sum(lp)
        ln_h, wh = log_sum(lp + log_h)
        ln_c, wc = log_sum(lp + log_c)
        F = np.array([ln_s - np.log(P_carrier), ln_c - ln_h - np.log(r)])
        return F, np.array([ws @ hc, wc @ hc - wh @ hc])
    return evaluate


def raw_system(atoms, g, P, r):
    """The same two constraints without logarithms."""
    def evaluate(z):
        p = np.exp(atoms[:, 1:] @ z - g)
        q = np.array([np.ones(len(g)), atoms[:, 2] - r * atoms[:, 1]])
        F = q @ p / P - np.array([1.0, 0.0])
        return F, (q * p) @ atoms[:, 1:] / P
    return evaluate


def newton(evaluate, start, damped=True, max_steps=500, tol=1e-11):
    z = np.array(start, float)
    F, J = evaluate(z)
    history = [(z.copy(), np.linalg.norm(F), 0.0)]
    for _ in range(max_steps):
        size = np.linalg.norm(F)
        if size < tol:
            return z, history, True
        if not (np.isfinite(F).all() and np.isfinite(J).all()):
            break
        try:
            d = np.linalg.solve(J, -F)
        except np.linalg.LinAlgError:
            break
        t = 1.0
        F_new, J_new = evaluate(z + d)
        while damped and not np.linalg.norm(F_new) <= (1 - 1e-4 * t) * size:
            t /= 2
            if t < 1e-14:
                return z, history, False
            F_new, J_new = evaluate(z + t * d)
        z, F, J = z + t * d, F_new, J_new
        history.append((z.copy(), np.linalg.norm(F), t))
    return z, history, bool(np.linalg.norm(F) < tol)


def equilibrium(T, P, r, atoms=ATOMS, enthalpy=DH, entropy=DS):
    g = reduced_g(T, enthalpy, entropy)
    z, history, ok = newton(log_system(atoms, g, P, r), (0.0, 0.0))
    assert ok, "damped Newton iteration did not converge"
    p = np.exp(atoms[:, 1:] @ z - g)
    return p, (atoms[:, 0] @ p) / (atoms[:, 2] @ p), z, history


def minimise_gibbs(budget, g, P):
    """Minimise G over mole numbers of all gases and the solid."""
    b_si, b_h, b_cl = budget
    a, h, c = ATOMS[2:].T
    m = len(a)
    Z = np.vstack([-(h - c) / 2, -c, np.eye(m), -a])
    free = np.full(m, 1e-3 * min(b_h, b_cl))
    free[names.index("SiCl4") - 2] = 0.2 * b_cl
    n_hcl = b_cl - c @ free
    n_h2 = (b_h - n_hcl - h @ free) / 2
    n = np.concatenate([[n_h2, n_hcl], free, [b_si - a @ free]])
    assert n.min() > 0

    def gradient(n):
        gas = n[:-1]
        return Z.T @ np.append(g + np.log(gas * P / gas.sum()), 0.0)

    for _ in range(1000):
        grad = gradient(n)
        if abs(grad).max() < 1e-9:
            return n
        gas, Zg = n[:-1], Z[:-1]
        col = Zg.sum(axis=0)
        hess = Zg.T @ (Zg / gas[:, None]) - np.outer(col, col) / gas.sum()
        scale = np.sqrt(n[2:-1])
        u = np.linalg.solve(hess * np.outer(scale, scale), -scale * grad)
        step = scale * u
        dn = Z @ step
        t = min(1.0, 0.9 / max((-dn / n).max(), 0.9))
        slope = abs(grad @ step)
        for _ in range(40):
            if gradient(n + t * dn) @ step <= 0.5 * slope:
                break
            t /= 2
        n = n + t * dn
    raise AssertionError("Gibbs minimisation did not converge")


# ---------------- worked example: trichlorosilane epitaxy ----------------
T, P, feed = 1400.0, atm / bar, 0.03
in_si, in_h, in_cl = feed, feed + 2 * (1 - feed), 3 * feed
r = in_cl / in_h
g = reduced_g(T)
p, ratio, root, history = equilibrium(T, P, r)
eta = 1 - ratio * in_cl / in_si

# all pressures and the deposit against direct minimisation of G
seed = 1.0
n = minimise_gibbs((in_si + seed, in_h, in_cl), g, P)
p_direct = n[:-1] * P / n[:-1].sum()
gap = abs(p_direct / p - 1).max()
eta_direct = (n[-1] - seed) / in_si
assert gap < 1e-6 and abs(eta_direct - eta) < 1e-6

# determinant identity and bound on the Newton remainder at random points
rng = np.random.default_rng(4)
system = log_system(ATOMS, g, P, r)
carriers = ATOMS[:, 1] + ATOMS[:, 2] > 0
det_error, det_min, bound_use = 0.0, np.inf, 0.0
for _ in range(300):
    z = rng.uniform(-25, 5, 2)
    e = 1e-5
    J_fd = np.column_stack([(system(z + e * v)[0] - system(z - e * v)[0])
                            / (2 * e) for v in np.eye(2)])
    w = np.exp(ATOMS[carriers, 1:] @ z - g[carriers])
    w /= w.sum()
    h, c = ATOMS[carriers, 1], ATOMS[carriers, 2]
    mh, mc = w @ h, w @ c
    det = mh * mc * (w @ (c / mc - h / mh) ** 2)
    det_error = max(det_error, abs(np.linalg.det(J_fd) - det))
    det_min = min(det_min, det)
    F, J = system(z)
    d = np.linalg.solve(J, -F)
    for t in (1.0, 0.3, 0.1):
        left = np.linalg.norm(system(z + t * d)[0] - (1 - t) * F)
        right = 8 * np.sqrt(2) * t**2 * (d @ d)
        assert left <= right + 1e-10
        bound_use = max(bound_use, left / (right + 1e-10))
assert det_error < 1e-6 and det_min > 0

# one root from every start; undamped variants counted on the same starts
starts = [(x, y) for x in np.linspace(-60, 20, 17)
          for y in np.linspace(-60, 20, 17)]
fail_log = fail_raw = steps_max = 0
t_min, root_spread = 1.0, 0.0
for s in starts:
    z, hist, ok = newton(system, s)
    assert ok
    root_spread = max(root_spread, abs(z - root).max())
    steps_max = max(steps_max, len(hist) - 1)
    t_min = min([t_min] + [row[2] for row in hist[1:]])
    with np.errstate(all="ignore"):
        fail_log += not newton(system, s, False, 100)[2]
        fail_raw += not newton(raw_system(ATOMS, g, P, r), s, False, 100)[2]
assert root_spread < 1e-9

# wide range of temperature, pressure and composition
steps_wide = 0
for _ in range(300):
    hist = equilibrium(rng.uniform(900, 1600), 10**rng.uniform(-3, 1),
                       10**rng.uniform(-4, 2))[3]
    steps_wide = max(steps_wide, len(hist) - 1)


# deposition-to-etching crossover for SiCl4 in H2
def excess(f):
    return equilibrium(T, P, 2 * f / (1 - f))[1] - 0.25


grid = np.linspace(0.01, 0.95, 60)
signs = np.sign([excess(f) for f in grid])
changes = np.flatnonzero(signs[1:] != signs[:-1])
assert len(changes) == 1
f_cross = brentq(excess, grid[changes[0]], grid[changes[0] + 1])
gains = []
for f in (0.8 * f_cross, 1.2 * f_cross):
    solid = minimise_gibbs((f + seed, 2 * (1 - f), 4 * f), g, P)[-1] - seed
    assert abs(solid + 4 * f * excess(f)) < 1e-6
    gains.append(solid / f)
assert gains[0] > 0 > gains[1]

# sizes of neglected effects
shifts = np.zeros(len(names))
for i, name in enumerate(names):
    if name not in ("H2", "Cl2"):
        changed = DH.copy()
        changed[i] += 5.0
        new_ratio = equilibrium(T, P, r, enthalpy=changed)[1]
        shifts[i] = 1 - new_ratio * in_cl / in_si - eta
order = np.argsort(-abs(shifts))
big = unpack(DATA + EXTRA)
p_big, ratio_big, _, _ = equilibrium(T, P, r, *big)
eta_big = 1 - ratio_big * in_cl / in_si
T_ref, dCp = 1300.0, 10.0
cp_shift = dCp * ((T - T_ref) - T * np.log(T / T_ref)) / 1e3
virial = 100e-6 * atm / (R * T)
solid_term = 12e-6 * atm / (R * T)
D, layer, height, time = 5.0, 1.0, 2.0, 0.5
reach = 1 - np.exp(-D * time / (layer * height))

# ------------------------------ report ------------------------------
print(f"T = {T:.0f} K, P = {P*TORR_PER_BAR:.1f} Torr, "
      f"SiHCl3 in feed = {100*feed:.1f} %, Cl/H = {r:.5f}")
print("species  dH(kJ/mol)  dS(J/mol/K)  g=dG/RT   p(Torr)")
for i, name in enumerate(names):
    print(f"{name:8s} {DH[i]:8.0f} {DS[i]:11.0f} {g[i]:12.3f}"
          f"   {p[i]*TORR_PER_BAR:.4e}")
print(f"Newton from x=y=0, steps needed: {len(history)-1}")
last = len(history) - 1
shown = sorted(set(range(min(5, last + 1))) | set(range(max(0, last - 4), last + 1)))
for k in shown:
    z, size, t = history[k]
    print(f" step {k}: x={z[0]:.6f} y={z[1]:.6f} |F|={size:.2e} t={t:.3g}")
print(f"Si/Cl atom ratio: gas {ratio:.5f}, feed {in_si/in_cl:.5f}")
print(f"deposited Si fraction: potentials {eta:.6f}, direct G {eta_direct:.6f}")
print(f"largest relative pressure difference, two methods: {gap:.1e}")
print(f"det J: smallest {det_min:.3f}, identity error {det_error:.1e}")
print(f"largest used share of Newton remainder bound: {bound_use:.3f}")
print(f"starts {len(starts)} (x,y from -60 to 20): damped all converge, "
      f"max steps {steps_max}, smallest t {t_min:.3g}")
print(f"root spread over starts: {root_spread:.1e}")
print(f"undamped failures in 100 steps: log form {fail_log}, raw form {fail_raw}")
print(f"300 random cases (900-1600 K, 0.001-10 bar, Cl/H 1e-4 to 100): "
      f"max steps {steps_wide}")
print(f"SiCl4 feed crossover to etching: {100*f_cross:.2f} mol %")
print(f"solid gain per feed Si at 0.8 and 1.2 of crossover: "
      f"{gains[0]:.4f}, {gains[1]:.4f}")
for i in order[:3]:
    print(f"dH({names[i]}) + 5 kJ/mol changes deposited fraction by {shifts[i]:+.4f}")
print(f"root-sum-square of all such changes: {np.sqrt(shifts @ shifts):.4f}")
print(f"omitted Si2Cl6, SiHCl: {p_big[-2]*TORR_PER_BAR:.2e}, "
      f"{p_big[-1]*TORR_PER_BAR:.2e} Torr; fraction change {eta_big-eta:+.2e}")
print(f"heat-capacity drift (10 J/mol/K, from 1300 K): {cp_shift:.4f} kJ/mol")
print(f"non-ideality BP/RT (|B| about 100 cm3/mol): {virial:.1e}")
print(f"pressure on solid VP/RT (V about 12 cm3/mol): {solid_term:.1e}")
print(f"transport: D={D:.0f} cm2/s, layer={layer:.0f} cm, "
      f"height={height:.0f} cm, time={time:.1f} s")
print(f"share of equilibrium yield reached: {reach:.3f}; "
      f"deposited fraction then {reach*eta:.3f}")
print("ALL CHECKS PASSED")
```

Output:

```
T = 1400 K, P = 760.0 Torr, SiHCl3 in feed = 3.0 %, Cl/H = 0.04569
species  dH(kJ/mol)  dS(J/mol/K)  g=dG/RT   p(Torr)
H2              0           0        0.000   7.1007e+02
HCl           -95           6       -8.883   3.8878e+01
SiCl4        -660        -130      -41.064   1.5271e+00
SiHCl3       -495        -105      -29.896   2.8381e+00
SiH2Cl2      -325         -95      -16.494   5.6511e-01
SiH3Cl       -150         -90       -2.062   4.0134e-02
SiH4           20        -100       13.745   7.2101e-04
SiCl3        -330         -35      -24.140   9.2295e-03
SiCl2        -170          35      -18.814   6.0715e+00
SiCl          190         100        4.295   7.5560e-05
H             225          60       12.113   4.0043e-03
Cl            125          60        3.522   1.6371e-04
Cl2             0           0        0.000   4.0970e-08
Si            445         140       21.391   3.8457e-07
Newton from x=y=0, steps needed: 8
 step 0: x=0.000000 y=0.000000 |F|=4.39e+01 t=0
 step 1: x=5.377674 y=-10.262873 |F|=1.09e+01 t=1
 step 2: x=0.251322 y=-9.162132 |F|=7.62e+00 t=1
 step 3: x=2.067810 y=-9.871954 |F|=4.93e+00 t=0.5
 step 4: x=0.148615 y=-11.446835 |F|=6.01e-01 t=1
 step 5: x=-0.025831 y=-11.782443 |F|=5.46e-02 t=1
 step 6: x=-0.027375 y=-11.814978 |F|=5.12e-04 t=1
 step 7: x=-0.027399 y=-11.815294 |F|=4.67e-08 t=1
 step 8: x=-0.027399 y=-11.815294 |F|=4.95e-16 t=1
Si/Cl atom ratio: gas 0.16534, feed 0.33333
deposited Si fraction: potentials 0.503967, direct G 0.503967
largest relative pressure difference, two methods: 3.1e-12
det J: smallest 1.058, identity error 2.6e-09
largest used share of Newton remainder bound: 0.128
starts 289 (x,y from -60 to 20): damped all converge, max steps 10, smallest t 0.5
root spread over starts: 8.7e-13
undamped failures in 100 steps: log form 0, raw form 280
300 random cases (900-1600 K, 0.001-10 bar, Cl/H 1e-4 to 100): max steps 10
SiCl4 feed crossover to etching: 9.37 mol %
solid gain per feed Si at 0.8 and 1.2 of crossover: 0.0350, -0.0240
dH(HCl) + 5 kJ/mol changes deposited fraction by -0.1687
dH(SiCl2) + 5 kJ/mol changes deposited fraction by +0.0523
dH(SiHCl3) + 5 kJ/mol changes deposited fraction by +0.0130
root-sum-square of all such changes: 0.1771
omitted Si2Cl6, SiHCl: 1.86e-03, 1.51e-02 Torr; fraction change -5.61e-04
heat-capacity drift (10 J/mol/K, from 1300 K): -0.0375 kJ/mol
non-ideality BP/RT (|B| about 100 cm3/mol): 8.7e-04
pressure on solid VP/RT (V about 12 cm3/mol): 1.0e-04
transport: D=5 cm2/s, layer=1 cm, height=2 cm, time=0.5 s
share of equilibrium yield reached: 0.713; deposited fraction then 0.360
ALL CHECKS PASSED
```
